# Osmotic Diffusion in a Ternary Gas: Flux Without a Gradient

## The failure of one diffusivity per species

Suppose a reactor line holds a vapour at the same mole fraction everywhere, while its carrier gas changes from helium at one end to oxygen at the other. A diffusion law that makes each species' flux proportional to its own gradient, with no bulk flow, predicts that the vapour stays uniform while the carriers mix. In the example below, that prediction misses a transient rise of 46% in the vapour fraction at the helium end. In a closed line such a law is consistent only if the two carriers have the same diffusivity. If they are given different mixture-averaged diffusivities, a common correction velocity must restore zero net molar flow, and it carries the vapour along; in the example the rise then comes out anywhere from about 13% to 59%, depending on how those diffusivities are defined. The missing ingredient is friction: helium and oxygen move in opposite directions through the vapour, and they do not pull on it equally.

Motion without a gradient of one's own is called osmotic diffusion. Relative to the molar-average velocity, it requires unequal pair diffusivities. In another frame the condition differs, so the frame in which the flux is measured must be named.

## Friction between species

Consider three ideal gases at uniform temperature $T$, without external forces or reactions. Species $i$ has molar mass $M_i$, number density $n_i=x_in$ and mean velocity $\mathbf u_i$. The total molar concentration is $c$, and $R$ is the gas constant.

Let molecules $i$ and $j$ collide as hard spheres whose centres are a distance $\sigma$ apart at contact. Their reduced mass is $\mu$ and their relative velocity is $\mathbf g=\mathbf v_j-\mathbf v_i$. A deflection by angle $\chi$ gives molecule $i$ the momentum $\mu\mathbf g(1-\cos\chi)$ along $\mathbf g$; the transverse part averages to zero over azimuth. For impact parameter $b=\sigma\cos(\chi/2)$ we have $1-\cos\chi=2(1-b^2/\sigma^2)$, so the momentum-transfer cross-section is

$$\int_0^\sigma 2\left(1-\frac{b^2}{\sigma^2}\right)2\pi b\,db=\pi\sigma^2. \tag{1}$$

Take each species to have a Maxwell distribution centred on its own mean velocity. Then $\mathbf g$ is Gaussian with mean $\mathbf U=\mathbf u_j-\mathbf u_i$ and variance $kT/\mu$ per component. To first order in $\mathbf U$, its distribution is $f_0(g)(1+\mu\,\mathbf g\cdot\mathbf U/kT)$, with $f_0$ the distribution at rest. Averages over $f_0$ carry a subscript 0. By isotropy,

$$\langle g\,\mathbf g\rangle=\frac{\mu\mathbf U}{3kT}\langle g^3\rangle_0=\frac43\bar v\,\mathbf U,\qquad \bar v=\langle g\rangle_0=\sqrt{\frac{8kT}{\pi\mu}}. \tag{2}$$

The second equality uses $\langle g^3\rangle_0/\langle g\rangle_0=4kT/\mu$, the ratio of the integrals of $g^5e^{-\mu g^2/2kT}$ and $g^3e^{-\mu g^2/2kT}$. The force per volume on $i$ from $j$ is therefore $n_in_j\mu\pi\sigma^2(4/3)\bar v\,\mathbf U$. We define the Maxwell-Stefan diffusivity $D_{ij}=D_{ji}$ by writing this force as

$$\mathbf f_{ij}=\frac{n_in_jkT}{nD_{ij}}(\mathbf u_j-\mathbf u_i). \tag{3}$$

Comparison gives

$$D_{ij}=\frac{3kT}{4\pi n\sigma^2\mu\bar v}=\frac{3}{8n\sigma^2}\sqrt{\frac{kT}{2\pi\mu}}. \tag{4}$$

A small $D_{ij}$ means strong friction. Equation (4) belongs to the hard-sphere model with undistorted Maxwellians; what follows needs only the form (3) with positive, symmetric $D_{ij}$.

When inertia and viscous stress are negligible, friction balances the partial-pressure gradient: $\nabla p_i=\sum_{j\ne i}\mathbf f_{ij}$. Since $\mathbf f_{ij}=-\mathbf f_{ji}$, summing over species gives $\nabla p=0$. With $p_i=x_ip$ and $p=nkT$, division by $p$ yields

$$\nabla x_i=\sum_{j\ne i}\frac{x_ix_j(\mathbf u_j-\mathbf u_i)}{D_{ij}}. \tag{5}$$

## The flux at zero gradient

Set $\nabla x_1=0$ with $x_1>0$, and divide (5) for species 1 by $x_1$:

$$\mathbf u_1=\frac{a_2\mathbf u_2+a_3\mathbf u_3}{a_2+a_3},\qquad a_j=\frac{x_j}{D_{1j}}. \tag{6}$$

Species 1 feels no net pressure force, so it moves at the velocity where the two drags cancel. Adding a common drift to all velocities leaves (6) intact.

To remove bulk motion, define the molar-average velocity $\mathbf V=\sum_kx_k\mathbf u_k$ and the diffusive fluxes $\mathbf J_i=cx_i(\mathbf u_i-\mathbf V)$, for which $\sum_i\mathbf J_i=0$. Because $\mathbf V$ cancels from differences,

$$x_ix_j(\mathbf u_j-\mathbf u_i)=\frac{x_i\mathbf J_j-x_j\mathbf J_i}{c}. \tag{7}$$

Insert (7) in (5) for $i=1$ and replace $\mathbf J_3$ by $-\mathbf J_1-\mathbf J_2$. The terms in $\mathbf J_1$ from the pair 1-3 add to $-(x_1+x_3)\mathbf J_1/D_{13}$, and $x_1+x_3=1-x_2$. Hence

$$c\nabla x_1=x_1\left(\frac1{D_{12}}-\frac1{D_{13}}\right)\mathbf J_2-\left(\frac{x_2}{D_{12}}+\frac{1-x_2}{D_{13}}\right)\mathbf J_1. \tag{8}$$

Setting the left side to zero and multiplying by $D_{12}D_{13}$ gives

$$\boxed{\mathbf J_1=\frac{x_1(D_{13}-D_{12})}{x_2D_{13}+(1-x_2)D_{12}}\,\mathbf J_2\qquad(\nabla x_1=0).} \tag{9}$$

The denominator is positive. The flux is therefore non-zero if and only if $x_1>0$, $\mathbf J_2\ne0$ and $D_{12}\ne D_{13}$.

Two limits show its meaning. If $D_{13}\ll D_{12}$ (with $x_3>0$), the ratio in (9) tends to $-x_1/(x_1+x_3)$. Then $\mathbf J_3=-\mathbf J_1-\mathbf J_2=-x_3\mathbf J_2/(x_1+x_3)$, so $\mathbf J_1/x_1=\mathbf J_3/x_3$: species 1 travels with species 3. If $D_{12}\ll D_{13}$ (with $x_2>0$), the ratio tends to $x_1/x_2$ and species 1 travels with species 2. Between these limits, $\mathbf J_1$ points the same way as the flux of the partner with which species 1 has the smaller diffusivity; by (6), its velocity lies nearer that of the partner with the larger $x_j/D_{1j}$, which need not be the same one. As $x_1\to0$ the flux vanishes in proportion to $x_1$, but the velocity (6) remains finite.

The frame matters. In the laboratory, a bulk velocity $\mathbf V=-\mathbf J_1/(cx_1)$ makes species 1 stand still. Relative to the mass-average velocity, species 1 is at rest when $\mathbf u_1$ equals the mass-weighted mean of $\mathbf u_2$ and $\mathbf u_3$. By (6), for $\mathbf u_2\ne\mathbf u_3$, this requires $a_2/a_3=x_2M_2/(x_3M_3)$, or $D_{13}/D_{12}=M_2/M_3$ instead of $D_{12}=D_{13}$. The word "gradient" here means that of mole fraction; a uniform mole fraction does not imply a uniform mass fraction.

## The cross coefficient and uphill flow

To express the fluxes through gradients, treat species 2 as in (8). Exchanging labels 1 and 2 gives a pair of equations,

$$-c\begin{pmatrix}\nabla x_1\\ \nabla x_2\end{pmatrix}=\begin{pmatrix}B_{11}&B_{12}\\B_{21}&B_{22}\end{pmatrix}\begin{pmatrix}\mathbf J_1\\ \mathbf J_2\end{pmatrix}. \tag{10}$$

With $a=1/D_{12}$, $b=1/D_{13}$ and $e=1/D_{23}$, the elements are

$$\begin{aligned}B_{11}&=x_2a+(1-x_2)b,& B_{12}&=-x_1(a-b),\\ B_{21}&=-x_2(a-e),& B_{22}&=x_1a+(1-x_1)e.\end{aligned} \tag{11}$$

The two products in the determinant are

$$\begin{aligned}B_{11}B_{22}&=x_1x_2a^2+x_2(1-x_1)ae+x_1(1-x_2)ab\\&\quad+(1-x_1)(1-x_2)be,\\ B_{12}B_{21}&=x_1x_2(a^2-ae-ab+be).\end{aligned}$$

On subtraction the $a^2$ terms cancel, and the coefficient of $be$ becomes $1-x_1-x_2=x_3$:

$$\det B=x_1ab+x_2ae+x_3be=\frac{S}{D_{12}D_{13}D_{23}}, \tag{12}$$

where $S=x_1D_{23}+x_2D_{13}+x_3D_{12}$. The inverse matrix $F=B^{-1}$ has $F_{11}=B_{22}/\det B$, $F_{12}=-B_{12}/\det B$ and $F_{22}=B_{11}/\det B$. Thus

$$\mathbf J_1=-c(F_{11}\nabla x_1+F_{12}\nabla x_2), \tag{13}$$

$$\begin{aligned}F_{11}&=\frac{D_{13}[x_1D_{23}+(1-x_1)D_{12}]}{S},\\ F_{12}&=\frac{x_1D_{23}(D_{13}-D_{12})}{S},\\ F_{22}&=\frac{D_{23}[x_2D_{13}+(1-x_2)D_{12}]}{S}.\end{aligned} \tag{14}$$

The off-diagonal $F_{12}$ carries the osmotic flux. It also defines a barrier gradient at which species 1 stops despite a gradient of its own:

$$\nabla x_1^*=-\frac{F_{12}}{F_{11}}\nabla x_2. \tag{15}$$

In terms of it, (13) reads $\mathbf J_1=-cF_{11}(\nabla x_1-\nabla x_1^*)$. If $\nabla x_1=\theta\nabla x_1^*$ with $0<\theta<1$, the flux is $cF_{11}(1-\theta)\nabla x_1^*$, which points up the gradient of species 1.

This does not violate the second law. For an isothermal, isobaric ideal mixture, the chemical-potential gradients are $RT\nabla\ln x_i$, and the entropy production per volume is $-R\sum_i\mathbf J_i\cdot\nabla\ln x_i$. Since $\sum_i\nabla x_i=0$, the term in $\mathbf V$ drops out. Equation (5) then gives

$$\begin{aligned}-\sum_i\mathbf J_i\cdot\nabla\ln x_i&=-c\sum_i\mathbf u_i\cdot\nabla x_i\\&=c\sum_{i<j}\frac{x_ix_j|\mathbf u_i-\mathbf u_j|^2}{D_{ij}}\ge0. \end{aligned}\tag{16}$$

The last step pairs the terms $ij$ and $ji$, using $-\mathbf u_i\cdot(\mathbf u_j-\mathbf u_i)-\mathbf u_j\cdot(\mathbf u_i-\mathbf u_j)=|\mathbf u_i-\mathbf u_j|^2$. At $\nabla x_1=0$ species 1 contributes nothing to the left side. In uphill flow its contribution is negative, and the mixing of the other two pays for it.

## A closed gas line

Consider TEOS vapour (tetraethoxysilane, species 1), helium (2) and oxygen (3) in a closed horizontal section of gas line for SiO$_2$ deposition. The pressure is 8 Torr, the temperature 400 K, the length $L=2$ cm and the width 1 cm. Rough effective diameters of 0.80, 0.22 and 0.35 nm in (4) give

$$D_{12}=27.4,\quad D_{13}=8.11,\quad D_{23}=92.2\ \mathrm{cm^2/s}.$$

The contact distances for pairs 1-2 and 1-3 are 0.51 and 0.575 nm, and the reduced molar masses are 3.93 and 27.7 g/mol. The ratio $D_{12}/D_{13}$ is therefore $(0.575/0.51)^2\sqrt{27.7/3.93}\approx3.4$. The size factor is 1.27 and the mass factor 2.66, so in this model the mass difference accounts for most of the asymmetry.

Initially $x_1=0.05$ everywhere, and

$$x_2=A\left(1+\cos\frac{\pi z}{L}\right),\qquad A=0.475. \tag{17}$$

At the midpoint $x_2=x_3=0.475$ and $\partial_zx_2=-\pi A/L=-0.746\ \mathrm{cm^{-1}}$. Equation (9) gives

$$\frac{J_1}{J_2}=\frac{0.05(8.11-27.4)}{0.475(8.11)+0.525(27.4)}=-0.053. \tag{18}$$

For the absolute flux, (14) gives $F_{12}=-4.14\ \mathrm{cm^2/s}$. With $c=3.207\times10^{-7}\ \mathrm{mol/cm^3}$,

$$J_1=-cF_{12}\partial_zx_2=-0.99\ \mathrm{\mu mol/(cm^2\,s)}, \tag{19}$$

or $6.0\times10^{17}$ molecules per cm$^2$ per second toward the helium end. The helium and oxygen fluxes are $18.7$ and $-17.7\ \mathrm{\mu mol/(cm^2\,s)}$. TEOS carries little of the total because it is dilute, but it is not slow: the velocities of TEOS, helium and oxygen are $-61.8$, $123.0$ and $-116.5$ cm/s. Equation (6) explains the first. The friction weights are $0.475/27.4=0.0173$ and $0.475/8.11=0.0586$, so helium has 22.8% of the weight and oxygen 77.2%; the weighted mean is $0.228(123.0)-0.772(116.5)\approx-62$ cm/s.

With $F_{11}=11.6\ \mathrm{cm^2/s}$, the barrier gradient (15) is $-0.267\ \mathrm{cm^{-1}}$. That slope is steep: held constant, it would change the TEOS fraction by its whole initial value, 0.05, in about 0.19 cm.

If $D_{13}$ is set equal to $D_{12}$, with the other diffusivity and the gradients held fixed, the molar-frame TEOS flux vanishes. Relative to the mass-average velocity it is still $1.0\ \mathrm{\mu mol/(cm^2\,s)}$, which illustrates the frame dependence noted after (9).

## Rise and decay of the non-uniformity

At uniform $p$ and $T$, $c$ is constant. Take the velocities as uniform over the cross-section. Summing the species continuity equations in one dimension then gives $\partial_zV=0$, and closed ends make $V=0$. Therefore

$$\partial_tx_1=\partial_z(F_{11}\partial_zx_1+F_{12}\partial_zx_2). \tag{20}$$

With $x_1$ initially uniform, only the second term acts at first. A uniform flux would move TEOS without changing its interior composition; accumulation needs a flux that varies along the line, or a closed end. At the helium end, $\partial_zx_2=0$, $\partial_z^2x_2=-A\pi^2/L^2=-1.172\ \mathrm{cm^{-2}}$ and $x_3=0$. There (14) gives $F_{12}=-7.22\ \mathrm{cm^2/s}$, hence

$$\partial_tx_1=(-7.22)(-1.172)=8.46\ \mathrm{s^{-1}}. \tag{21}$$

As a test, the friction equations (5) were solved directly at the faces of 60 cells, without using (14). The initial rate in the end cell was $8.45\ \mathrm{s^{-1}}$, within 0.2% of (21).

Continuing that calculation, the TEOS fraction at the helium end rises to 0.073 after 8.4 ms, while that at the oxygen end is 0.037. By 60 ms the helium-end value has fallen to 0.055. With $D_{13}=D_{12}$ the TEOS fraction stays at 0.05 to rounding error.

The two time scales follow from linearizing about the final uniform mixture, $(0.05,0.475,0.475)$. Let the deviations of $x_1$ and $x_2$ be $q_1(t)$ and $q_2(t)$ times $\cos(\pi z/L)$, with $q_1(0)=0$ and $q_2(0)=A$. For $\kappa=\pi^2/L^2=2.467\ \mathrm{cm^{-2}}$, the vector $q$ obeys $\dot q=-\kappa Fq$. Its decay rates are $\kappa\lambda_\pm$, where $\lambda_\pm$ are the eigenvalues of $F$:

$$\lambda_\pm=\tfrac12\left[\operatorname{tr}F\pm\sqrt{(\operatorname{tr}F)^2-4\det F}\right]. \tag{22}$$

Equation (14) gives $F_{22}=78.3\ \mathrm{cm^2/s}$, so $\operatorname{tr}F=89.9\ \mathrm{cm^2/s}$. From (12), $\det F=D_{12}D_{13}D_{23}/S=954\ \mathrm{cm^4/s^2}$. Thus $\lambda_+=77.6$ and $\lambda_-=12.3\ \mathrm{cm^2/s}$, with decay times of 5.2 and 33 ms. The combination of exponentials that starts at zero with slope $\dot q_1(0)=-\kappa F_{12}A$ is

$$q_1=-\frac{F_{12}A}{\lambda_+-\lambda_-}\left(e^{-\kappa\lambda_-t}-e^{-\kappa\lambda_+t}\right). \tag{23}$$

The prefactor is $4.14(0.475)/65.3=0.030$. Setting $\dot q_1=0$ puts the peak at $t=\ln(\lambda_+/\lambda_-)/[\kappa(\lambda_+-\lambda_-)]=11$ ms, with $q_1=0.018$. The full solution peaks earlier and higher, at 8.4 ms with an excess of 0.023. Linearization is not accurate at this stage: the initial variation is large, and the magnitude of $F_{12}$ at the helium end is 7.22 instead of the midpoint's 4.14 cm$^2$/s. At 60 ms, (23) leaves an excess of 0.005, in agreement with the full solution. TEOS is displaced while the carriers mix quickly, then returns through the slow mode.

## Limits of the model and the real process

For this line, the mean free path of helium is 19 $\mu$m, or 0.0019 of the width, so collisions between molecules dominate those with the walls. The helium-oxygen drift is 0.0018 of the thermal speed $\sqrt{2kT/\mu}$, which supports the linear friction in (3).

Wall drag produces a small pressure gradient. If each species bears a share of it equal to its mass fraction $w_i$, the extra driving term for TEOS is $(x_1-w_1)\nabla\ln p$. A tube-flow estimate with a rough viscosity of $3\times10^{-5}$ Pa s makes this $9\times10^{-5}$ of the barrier gradient. Drag also bends the velocity profile. If the mass-average velocity vanishes at the wall, the local molar-average velocity there is about 80 cm/s at the midpoint of the line, with a return flow in the middle of the cross-section; only its cross-sectional mean is zero. Diffusion across the line largely evens out the effect: in a two-dimensional slot calculation with a fully developed profile, the peak of the averaged TEOS fraction changes by less than 0.001. An assumed temperature difference of 10 K and thermal diffusion factor of 1 give a drive of size $x_1(1-x_1)\Delta T/(TL)$, or 0.2% of the initial barrier gradient; unlike that gradient it does not decay, and it leaves a steady offset of about 0.0006 in the TEOS fraction at each end. The factor could be several times larger: for a trace of heavy hard spheres with the diameters used here, it is roughly 2 in oxygen and 5 in helium.

Gravity acts on the density gradient $\rho'$ along the line. In a horizontal slot of height $d$, with $y$ measured downward from the middle, $\eta u'''=g_0\rho'$, where $\eta$ is viscosity and $g_0$ the gravitational acceleration. No slip and no net flow give $u=(g_0\rho'/\eta)(y^3/6-d^2y/24)$, whose largest magnitude is $g_0\rho'd^3/(72\sqrt3\,\eta)$. This is 0.18 cm/s here, against 62 cm/s for TEOS.

The diffusivities are less certain. For light hard spheres among immobile heavy ones, scattering is isotropic and $D=\bar v/(3n\pi\sigma^2)$, which is $32/(9\pi)=1.13$ times (4). Raising $D_{23}$ by this factor, with the others fixed, changes the peak from 0.073 to 0.074. The rough diameters add further error: with $D_{12}$, $D_{13}$ and $D_{23}$ at 30.5, 8.6 and 117 cm$^2$/s, values of the size an empirical gas correlation suggests, the peak is 0.075 at 7 ms. Attraction between molecules may matter more for the TEOS pairs. Changing $D_{13}$ by 20% either way, at fixed composition and $D_{12}$, moves the ratio (18) between $-0.060$ and $-0.046$. Condensation is not expected: the peak TEOS pressure is 0.58 Torr, against a rough saturation pressure of 260 Torr.

Plasma deposition of SiO$_2$ from TEOS can use helium and oxygen at pressures of a few Torr, so the gases and pressure belong to a real process. The complete change of carrier over 2 cm at constant TEOS fraction is an idealization; premixed carriers have a much weaker gradient, and the flux (19) falls in proportion to it at fixed local composition. Near a heated wafer the isothermal assumption also fails. A difference of 250 K over the same length would raise the thermal-diffusion estimate 25-fold, to about 6% of the initial barrier gradient, with the other quantities held fixed, or to about a quarter of it if the thermal diffusion factor were near 5. These ratios understate the effect, because the barrier gradient decays within milliseconds while the thermal drive persists. With factor 1 and fixed diffusivities, the drive is about 30% of the barrier gradient at 8.4 ms, moves the helium-end value at that time to 0.081 or 0.066 according to the sign of the temperature difference, and leaves steady end values of about 0.066 and 0.037, a separation comparable to the osmotic one. With a factor near 5 it is the larger effect. Plasma reactions and surface consumption add sources and boundary fluxes that this closed line lacks. The 46% enrichment is therefore a result for the stated line, not a forecast of film non-uniformity. The numerical output following this section lists the inputs and main results of the example.

## Computed results

```
temperature: 400 K
pressure: 8 Torr
duct length: 20 mm
duct width: 10 mm
TEOS: molar mass 208.33 g/mol, rough diameter 0.80 nm
He: molar mass 4.0026 g/mol, rough diameter 0.22 nm
O2: molar mass 31.998 g/mol, rough diameter 0.35 nm
total concentration: 0.3207 mol/m3
D12 TEOS-He: 27.41 cm2/s
D13 TEOS-O2: 8.113 cm2/s
D23 He-O2: 92.21 cm2/s
midpoint fractions TEOS, He, O2: 0.050 0.475 0.475
midpoint He gradient: -0.7461 1/cm
F11 at midpoint: 11.57 cm2/s
F12 at midpoint: -4.141 cm2/s
TEOS: flux -0.9908 umol/(cm2 s), velocity -61.79 cm/s
He: flux 18.74 umol/(cm2 s), velocity 123 cm/s
O2: flux -17.75 umol/(cm2 s), velocity -116.5 cm/s
TEOS flux, molecules: -5.967e+17 1/(cm2 s)
flux ratio J1/J2: -0.05288
barrier TEOS gradient: -0.2669 1/cm
equal D12=D13: mass-frame TEOS flux: 1.004 umol/(cm2 s)
initial TEOS rate at He end, formula: 8.464 1/s
initial TEOS rate at He end, direct: 8.448 1/s
starting TEOS fraction: 0.05
peak TEOS fraction at He end: 0.07309
relative enrichment at peak: 46.2 %
time of peak: 8.4 ms
TEOS fraction at O2 end at that time: 0.03692
TEOS fraction at He end at 60 ms: 0.05479
control D12=D13, largest change: 2.8e-17
He mean free path: 19 um
Knudsen number (path/width): 0.0019
rough viscosity assumed: 3e-05 Pa s
wall-drag pressure drive / barrier gradient: 8.8e-05
assumed temperature difference: 10 K
assumed thermal diffusion factor: 1
thermal diffusion drive / barrier gradient: 0.0022
buoyant speed: 0.18 cm/s
He-O2 drift / thermal speed: 0.0018
largest first-order kinetic error factor: 1.132
peak TEOS fraction with D23 raised by it: 0.07382
J1/J2 with D13 lowered 20%: -0.05986
J1/J2 with D13 raised 20%: -0.04647
peak TEOS partial pressure: 0.585 Torr
rough TEOS saturation pressure: 2.6e+02 Torr
```
